# Temperature Powers of Three- and Four-Phonon Scattering in the Classical Limit: a program that tests the result

```python
# Result under test: with fixed frequencies and force constants, classical
# occupations give direct three-phonon rates proportional to T and direct
# four-phonon rates proportional to T^2, with relative corrections of order T^-2.
# Model: acoustic chain (mass m, spring K, bond stretch e) and a flat optical
# coordinate s (mass M, frequency Omega), coupled by g3*s*e^2/2 + g4*s*e^3/6.
# Rates are population relaxation rates of the zone-centre optical phonon.
# Hartree atomic units; T inside functions is the thermal energy k_B*T.
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq

kelvin = physical_constants["kelvin-hartree relationship"][0]
time_unit_ps = physical_constants["atomic unit of time"][0] * 1e12
m = M = 50000.0
K0 = 0.05
Omega = 0.003
g3 = 0.05
g4 = 0.1


def occupation_factor(x, signs):
    """On-shell forward-minus-reverse factor; sign +1 means created."""
    x, signs = np.array(x), np.array(signs)
    active = signs != 0
    return (2 * np.sinh(np.dot(signs, x) / 2)
            / np.prod(2 * np.sinh(x[active] / 2)))


# Occupation factors from explicit number-state matrices
dims = (14, 12, 7)
x_modes = np.array([1.5, 1.7, 4.0])
amplitudes = np.array([0.7, 1.1, 0.9])
stretch = np.zeros((math.prod(dims), math.prod(dims)))
for mode in range(3):
    factors = [np.eye(d) for d in dims]
    lower = np.diag(np.sqrt(np.arange(1, dims[mode])), 1)
    factors[mode] = amplitudes[mode] * (lower + lower.T)
    stretch += np.kron(np.kron(factors[0], factors[1]), factors[2])
square = stretch @ stretch
cube = square @ stretch
states = np.indices(dims).reshape(3, -1)
probability = np.exp(-x_modes @ states)
probability /= probability.sum()


def transition_average(matrix, change):
    final = states + np.array(change)[:, None]
    valid = np.all((final >= 0) & (final < np.array(dims)[:, None]), axis=0)
    start = np.arange(states.shape[1])[valid]
    end = np.ravel_multi_index(final[:, valid], dims)
    return np.sum(probability[start] * matrix[end, start] ** 2)


fock_results = []
for name, matrix, order, change in [
        ("3-phonon splitting", square, 2, (1, 1, 0)),
        ("3-phonon absorption", square, 2, (-1, 0, 1)),
        ("4-phonon splitting", cube, 3, (1, 1, 1)),
        ("4-phonon redistribution", cube, 3, (-1, 1, 1)),
        ("4-phonon recombination", cube, 3, (-1, -1, 1))]:
    reverse = tuple(-c for c in change)
    net = transition_average(matrix, change) - transition_average(matrix, reverse)
    active = np.array(change) != 0
    net /= (math.factorial(order) * np.prod(amplitudes[active])) ** 2
    assert np.isclose(net, occupation_factor(x_modes, change), rtol=1e-4)
    fock_results.append((name, net))


def correlation_rates(T, K=K0, classical=False):
    """Rates from force correlations in real space and time."""
    cells = 1024
    w_max = 2 * np.sqrt(K / m)
    broadening = 0.01 * w_max
    dt = 0.5 / w_max
    t = np.arange(0, 7 / broadening, dt)
    q = 2 * np.pi * np.arange(cells) / cells
    w = w_max * np.abs(np.sin(q / 2))
    phase = np.outer(t, w)
    if classical:
        Gq = T / K * np.cos(phase)
    else:
        strength = np.full(cells, T / K)
        strength[1:] = w[1:] / (2 * K * np.tanh(w[1:] / (2 * T)))
        Gq = strength * np.cos(phase) - 1j * w / (2 * K) * np.sin(phase)
    G = np.fft.ifft(Gq, axis=1)
    G0 = G[0, 0].real
    forces = (g3**2 / 4 * np.sum(2 * G**2 + G0**2, axis=1),
              g4**2 / 36 * np.sum(6 * G**3 + 9 * G0**2 * G, axis=1))
    window = dt * np.exp(-(broadening * t) ** 2 / 2)
    window[0] /= 2
    rates = []
    for C in forces:
        plus = 2 * np.sum(window * np.exp(1j * Omega * t) * C).real
        minus = 2 * np.sum(window * np.exp(-1j * Omega * t) * C).real
        rates.append(plus / (2 * M * T) if classical
                     else (plus - minus) / (2 * M * Omega))
    return np.array(rates)


def energy_shell(K=K0):
    """Quadrature weights and signed frequencies of the four-phonon shell."""
    w_max = 2 * np.sqrt(K / m)
    r = Omega / w_max

    def radicand(a):
        return 4 * np.sin(a / 2) ** 2 - (r - np.sin(a)) ** 2

    low = brentq(radicand, 0, np.pi / 2, xtol=1e-14)
    high = brentq(radicand, np.pi, 1.5 * np.pi, xtol=1e-14)
    n = 4000
    theta = (np.arange(n) + 0.5) * np.pi / n
    half = (high - low) / 2
    a = (high + low) / 2 + half * np.cos(theta)
    weight = 8 / n * half * np.sin(theta) / np.sqrt(radicand(a)) / w_max
    cosine = (r - np.sin(a)) / (-2 * np.sin(a / 2))
    d = np.arccos(np.clip(cosine, -1, 1))
    return weight, w_max * np.sin(np.array([a, -a / 2 + d, -a / 2 - d]))


w_max = 2 * np.sqrt(K0 / m)
q_pair = 2 * np.arcsin(Omega / (2 * w_max))
velocity = w_max / 2 * np.cos(q_pair / 2)
shell_weight, shell_freq = energy_shell()
J = shell_weight.sum()


def classical_rates(T):
    return np.array([g3**2 * T / (16 * M * K0**2 * velocity),
                     g4**2 * T**2 * J / (96 * M * K0**3)])


def quantum_rates(T):
    three = (g3**2 * Omega / np.tanh(Omega / (4 * T))
             / (64 * M * K0**2 * velocity))
    half_x = shell_freq / (2 * T)
    reduction = np.prod(half_x / np.sinh(half_x), axis=0)
    y = Omega / (2 * T)
    average = np.sum(shell_weight * reduction) / J
    return np.array([three, classical_rates(T)[1] * np.sinh(y) / y * average])


# Quantum rates: on-shell formulas against real-time correlations
temperatures = np.array([50, 75, 300, 600, 1200, 2400])
measured = np.array([correlation_rates(T * kelvin) for T in temperatures])
formula = np.array([quantum_rates(T * kelvin) for T in temperatures])
limits = np.array([classical_rates(T * kelvin) for T in temperatures])
assert np.allclose(measured, formula, rtol=3e-3, atol=0)

# Classical limit with no quantum occupation anywhere
classical_direct = correlation_rates(1200 * kelvin, classical=True)
assert np.allclose(classical_direct, limits[4], rtol=3e-3, atol=0)

# Channel parts of the shell integral from a direct momentum-grid count
created = np.sum(shell_freq > 0, axis=0)
J_split = shell_weight[created == 3].sum()
J_redist = shell_weight[created == 2].sum()
J_recomb = shell_weight[created == 1].sum()
grid = 2 * np.pi * (np.arange(2000) + 0.37) / 2000
q1, q2 = grid[:, None], grid[None, :]
w1, w2, w3 = [w_max * np.abs(np.sin(q / 2)) for q in (q1, q2, q1 + q2)]
width = 0.01 * w_max
counts = []
for multiplicity, energy in [(1, w1 + w2 + w3), (3, w1 + w2 - w3)]:
    fraction = np.mean(np.abs(energy - Omega) < width)
    counts.append(multiplicity * 2 * np.pi * fraction / (2 * width))
assert np.allclose(counts, [J_split, J_redist], rtol=0.02)
assert J_recomb == 0 and np.max(w3 - w1 - w2) < Omega

# First correction to the classical laws
correction3 = Omega**2 / 48
correction4 = np.sum(shell_weight * (Omega**2 - np.sum(shell_freq**2, axis=0)))
correction4 /= 24 * J
T_high = 20000 * kelvin
deviation = (quantum_rates(T_high) / classical_rates(T_high) - 1) * T_high**2
assert np.allclose(deviation, [correction3, correction4],
                   rtol=0, atol=0.01 * Omega**2 / 24)

# Effective exponents, low-temperature failure and effect of softening
slopes = (np.diff(np.log(measured), axis=0)
          / np.diff(np.log(temperatures))[:, None])
assert np.allclose(slopes[-1], [1, 2], atol=0.05)
assert slopes[0, 0] < 0.05 and slopes[0, 1] < 1
softened = correlation_rates(2400 * kelvin, K=0.9 * K0)
soft_slopes = np.log(softened / measured[4]) / np.log(2)
assert np.all(soft_slopes > slopes[-1] + 0.1)

print(f"masses m = M = {m:.0f} m_e")
print(f"spring K = {K0:.3f} E_h/a0^2")
print(f"optical frequency Omega = {Omega:.4f} E_h/hbar")
print(f"cubic coupling g3 = {g3:.3f} E_h/a0^3")
print(f"quartic coupling g4 = {g4:.3f} E_h/a0^4")
print(f"acoustic maximum w_m = {w_max:.4f} E_h/hbar")
print(f"Omega/k_B expressed as temperature = {Omega / kelvin:.1f} K")
print(f"decay wave number q0 = {q_pair:.5f} rad per cell")
print(f"group velocity v = {velocity:.5e} cells per atomic time")
print(f"shell integral J = {J:.2f} hbar/E_h")
print(f"J splitting share = {J_split / J:.4f} (dimensionless)")
print(f"J redistribution share = {J_redist / J:.4f} (dimensionless)")
print(f"J recombination share = {J_recomb / J:.4f} (dimensionless)")
print("Fock test x1, x2, x3 =", *x_modes, "(dimensionless)")
for name, value in fock_results:
    print(f"Fock factor, {name} = {value:.6f} (dimensionless)")
print("Rates below in E_h/hbar: correlation / on-shell / classical law")
for i, T in enumerate(temperatures):
    for j, label in enumerate(("gamma3", "gamma4")):
        print(f"{label} at {T} K: {measured[i, j]:.5e} / "
              f"{formula[i, j]:.5e} / {limits[i, j]:.5e}")
print("Purely classical correlation at 1200 K, gamma3, gamma4 = "
      f"{classical_direct[0]:.5e}, {classical_direct[1]:.5e} E_h/hbar")
for i in range(len(slopes)):
    print(f"exponents {temperatures[i]}-{temperatures[i + 1]} K, "
          f"gamma3, gamma4 = {slopes[i, 0]:.4f}, {slopes[i, 1]:.4f}")
print("1200-2400 K exponents with K 10% softer at 2400 K = "
      f"{soft_slopes[0]:.4f}, {soft_slopes[1]:.4f}")
print(f"T^-2 correction coefficient, gamma3 = {correction3:.4e} E_h^2")
print(f"T^-2 correction coefficient, gamma4 = {correction4:.4e} E_h^2")
print("on-shell gamma3, gamma4 at 1200 K = "
      f"{formula[4, 0] / time_unit_ps:.5f}, "
      f"{formula[4, 1] / time_unit_ps:.5f} ps^-1")
print(f"gamma4/gamma3 at 1200 K = {formula[4, 1] / formula[4, 0]:.4f}")
print(f"gamma3/Omega at 1200 K = {formula[4, 0] / Omega:.5f}")
print(f"classical rms stretch at 1200 K = {np.sqrt(1200 * kelvin / K0):.4f} a0")
print("all tests passed")
```

It prints:

```
masses m = M = 50000 m_e
spring K = 0.050 E_h/a0^2
optical frequency Omega = 0.0030 E_h/hbar
cubic coupling g3 = 0.050 E_h/a0^3
quartic coupling g4 = 0.100 E_h/a0^4
acoustic maximum w_m = 0.0020 E_h/hbar
Omega/k_B expressed as temperature = 947.3 K
decay wave number q0 = 1.69612 rad per cell
group velocity v = 6.61438e-04 cells per atomic time
shell integral J = 3565.93 hbar/E_h
J splitting share = 0.2886 (dimensionless)
J redistribution share = 0.7114 (dimensionless)
J recombination share = 0.0000 (dimensionless)
Fock test x1, x2, x3 = 1.5 1.7 4.0 (dimensionless)
Fock factor, 3-phonon splitting = 1.510733 (dimensionless)
Fock factor, 3-phonon absorption = 0.268560 (dimensionless)
Fock factor, 4-phonon splitting = 1.603117 (dimensionless)
Fock factor, 4-phonon redistribution = 0.352603 (dimensionless)
Fock factor, 4-phonon recombination = 0.036011 (dimensionless)
Rates below in E_h/hbar: correlation / on-shell / classical law
gamma3 at 50 K: 1.41801e-06 / 1.41758e-06 / 2.99236e-07
gamma4 at 50 K: 4.95127e-09 / 4.94904e-09 / 1.49007e-09
gamma3 at 75 K: 1.42292e-06 / 1.42250e-06 / 4.48853e-07
gamma4 at 75 K: 7.27327e-09 / 7.27081e-09 / 3.35266e-09
gamma3 at 300 K: 2.15426e-06 / 2.15376e-06 / 1.79541e-06
gamma4 at 300 K: 6.03781e-08 / 6.03767e-08 / 5.36425e-08
gamma3 at 600 K: 3.77619e-06 / 3.77541e-06 / 3.59083e-06
gamma4 at 600 K: 2.21783e-07 / 2.21783e-07 / 2.14570e-07
gamma3 at 1200 K: 7.27611e-06 / 7.27466e-06 / 7.18165e-06
gamma4 at 1200 K: 8.65623e-07 / 8.65628e-07 / 8.58280e-07
gamma3 at 2400 K: 1.44127e-05 / 1.44099e-05 / 1.43633e-05
gamma4 at 2400 K: 3.44048e-06 / 3.44050e-06 / 3.43312e-06
Purely classical correlation at 1200 K, gamma3, gamma4 = 7.18265e-06, 8.58293e-07 E_h/hbar
exponents 50-75 K, gamma3, gamma4 = 0.0085, 0.9484
exponents 75-300 K, gamma3, gamma4 = 0.2992, 1.5267
exponents 300-600 K, gamma3, gamma4 = 0.8097, 1.8770
exponents 600-1200 K, gamma3, gamma4 = 0.9462, 1.9646
exponents 1200-2400 K, gamma3, gamma4 = 0.9861, 1.9908
1200-2400 K exponents with K 10% softer at 2400 K = 1.4774, 2.4849
T^-2 correction coefficient, gamma3 = 1.8750e-07 E_h^2
T^-2 correction coefficient, gamma4 = 1.2442e-07 E_h^2
on-shell gamma3, gamma4 at 1200 K = 0.30074, 0.03579 ps^-1
gamma4/gamma3 at 1200 K = 0.1190
gamma3/Omega at 1200 K = 0.00242
classical rms stretch at 1200 K = 0.2757 a0
all tests passed
```
